# Specular Andreev reflection at a Dirac surface state

An electron that meets a superconductor at an energy inside the gap can return as a hole. For Dirac carriers the direction of that hole depends on whether the excitation energy lies below or above the Fermi energy. This guide derives the direction, the probability and the conductance. At each "Predict" stop, write down your answer before reading on.

## 1. Premises and conventions

The system is a model of a Bi2Se3 surface whose half $x>0$ is covered by Nb. The premises are:

- The surface state is a single Dirac cone with velocity $v$. A fixed rotation of the spin axes about the surface normal brings its Hamiltonian to $v\,\boldsymbol\sigma\cdot\mathbf p$.
- The bare half N ($x<0$) has Fermi energy $E_F>0$, measured from the Dirac point, and no pairing.
- The covered half S ($x>0$) has an induced s-wave pair potential $\Delta>0$, with phase set to zero, and Fermi energy $\mu_S\to\infty$ (heavy doping).
- Both profiles are steps at $x=0$. The interface is straight, clean and wide, so the transverse momentum $\hbar q$ is conserved.
- The excitation energy $\varepsilon$ is measured from the chemical potential of S, with $0<\varepsilon<\Delta$ and $\varepsilon\neq E_F$.

Time reversal flips both $\boldsymbol\sigma$ and $\mathbf p$, so it leaves $v\,\boldsymbol\sigma\cdot\mathbf p$ unchanged. With the hole spinor $\psi_h$ written in the time-reversed basis, singlet pairing is proportional to the unit matrix, and the Bogoliubov–de Gennes (BdG) equation reads

$$
\begin{pmatrix} v\boldsymbol\sigma\cdot\mathbf p-\mu & \Delta\\ \Delta & \mu-v\boldsymbol\sigma\cdot\mathbf p\end{pmatrix}
\begin{pmatrix}\psi_e\\ \psi_h\end{pmatrix}=\varepsilon\begin{pmatrix}\psi_e\\ \psi_h\end{pmatrix}.
$$

Here $\mu=E_F$ and $\Delta=0$ in N, while $\mu=\mu_S$ in S. The equation is of first order in $x$, so the matching condition is continuity of $\psi_e$ and $\psi_h$ at $x=0$.

One tool serves throughout. For a plane wave with $v\boldsymbol\sigma\cdot\mathbf p\,(a,b)^T=\lambda(a,b)^T$ and $\lambda\neq0$, the two rows read $v(p_x-i\hbar q)\,b=\lambda a$ and $v(p_x+i\hbar q)\,a=\lambda b$. The second row gives $b/a$, and the two rows together give $\lambda^2$:

$$\frac ba=\frac{v(p_x+i\hbar q)}{\lambda},\qquad \lambda^2=v^2(p_x^2+\hbar^2q^2). \tag{1}$$

## 2. Where does the hole go?

An incident electron obeys $v\boldsymbol\sigma\cdot\mathbf p\,\psi_e=(E_F+\varepsilon)\psi_e$. Let $\alpha$ be its angle of incidence, $-\pi/2<\alpha<\pi/2$. Its velocity is $v(\cos\alpha,\sin\alpha)$ and

$$\hbar vq=(E_F+\varepsilon)\sin\alpha .$$

A hole in N obeys $v\boldsymbol\sigma\cdot\mathbf p\,\psi_h=(E_F-\varepsilon)\psi_h$.

**Predict:** which sign must $\langle\sigma_x\rangle$ have for a hole that moves away from the interface?

The velocity operator is the derivative of the Hamiltonian with respect to $\mathbf p$. In the hole block it is $-v\boldsymbol\sigma$. A reflected hole has negative $x$ velocity, so $\langle\sigma_x\rangle>0$. By (1), a propagating hole has $|b/a|=1$, so we may write $b/a=e^{i\alpha'}$ with $-\pi/2<\alpha'<\pi/2$. The imaginary part of (1), with $\lambda=E_F-\varepsilon$, then gives

$$\sin\alpha'=\frac{\hbar vq}{E_F-\varepsilon}=\frac{E_F+\varepsilon}{E_F-\varepsilon}\,\sin\alpha. \tag{2}$$

The hole velocity is $-v(\cos\alpha',\sin\alpha')$. Compare its $y$ component with that of the electron:

- For $\varepsilon<E_F$, $\alpha'$ has the sign of $\alpha$. The $y$ velocity is reversed: **retro-reflection**. For $\varepsilon/E_F\to0$, $\alpha'\to\alpha$ and the hole retraces the electron's path.
- For $\varepsilon>E_F$, $\alpha'$ has the opposite sign. The $y$ velocity keeps its sign: **specular reflection**. For $\varepsilon/E_F\to\infty$, $\alpha'\to-\alpha$ and the hole leaves at the mirror angle.

**Predict:** what happens when (2) demands $|\sin\alpha'|>1$?

Then $p_x$ is imaginary and the hole wave is evanescent. The limit is the critical angle

$$\alpha_c=\arcsin\frac{|\varepsilon-E_F|}{\varepsilon+E_F}. \tag{3}$$

## 3. The superconductor as a boundary condition

In S, try $\psi_e=u\chi$ and $\psi_h=w\chi$ with $v\boldsymbol\sigma\cdot\mathbf p\,\chi=\lambda\chi$. Put $\xi=\lambda-\mu_S$. The BdG equation becomes

$$\xi u+\Delta w=\varepsilon u,\qquad \Delta u-\xi w=\varepsilon w .$$

A nonzero solution requires $\xi^2=\varepsilon^2-\Delta^2$, so $\xi=\pm i\sqrt{\Delta^2-\varepsilon^2}$. The first equation gives $w/u=(\varepsilon-\xi)/\Delta$.

Now let $\mu_S\to\infty$ at fixed $q$, $\varepsilon$ and $\Delta$. By (1), $vp_x-s\lambda\to0$ with $s=\pm1$, and $b/a\to s$. Thus $\chi$ becomes an eigenspinor of $\sigma_x$ with eigenvalue $s$.

**Predict:** which sign of $\xi$ belongs to each $s$?

The wave $e^{ip_xx/\hbar}$ must decay for $x>0$, so $\mathrm{Im}\,p_x>0$. Since $vp_x\to s(\mu_S+\xi)$, this selects $\xi=is\sqrt{\Delta^2-\varepsilon^2}$. Define

$$\beta=\arccos(\varepsilon/\Delta),\qquad 0<\beta<\pi/2 .$$

Then $w/u=\cos\beta-is\sin\beta=e^{-is\beta}$. Both eigenvalues $s$ of $\sigma_x$ are covered by one matrix relation:

$$\psi_h(0)=e^{-i\beta\sigma_x}\,\psi_e(0). \tag{4}$$

## 4. Matching

Choose spinors with $|\langle\sigma_x\rangle|=1$, so that squared amplitudes are flux ratios:

$$
e_+=\frac{1}{\sqrt{2\cos\alpha}}\begin{pmatrix}e^{-i\alpha/2}\\ e^{i\alpha/2}\end{pmatrix},\quad
e_-=\frac{1}{\sqrt{2\cos\alpha}}\begin{pmatrix}e^{i\alpha/2}\\ -e^{-i\alpha/2}\end{pmatrix},\quad
h=\frac{1}{\sqrt{2\cos\alpha'}}\begin{pmatrix}e^{-i\alpha'/2}\\ e^{i\alpha'/2}\end{pmatrix}.
$$

They describe the incident electron, the reflected electron (direction $\pi-\alpha$) and the reflected hole. With $\psi_e(0)=e_++r\,e_-$ and $\psi_h(0)=r_A\,h$, relation (4) becomes

$$r_A\,(\cos\beta+i\sigma_x\sin\beta)\,h=e_++r\,e_- . \tag{5}$$

**Predict:** which row vector multiplies (5) so that $r$ drops out?

The row $(e^{-i\alpha/2},\,e^{i\alpha/2})$ annihilates $e_-$. Acting on the other spinors without their normalisation factors, it gives $2\cos\alpha$ for $e_+$, $2\cos\frac{\alpha+\alpha'}2$ for $h$ and $2\cos\frac{\alpha-\alpha'}2$ for $\sigma_xh$. Restoring the factors,

$$r_A=\frac{\sqrt{\cos\alpha\cos\alpha'}}{X},\qquad X=\cos\beta\cos\tfrac{\alpha+\alpha'}2+i\sin\beta\cos\tfrac{\alpha-\alpha'}2. \tag{6}$$

The row $(e^{i\alpha/2},\,-e^{-i\alpha/2})$ annihilates $e_+$. It gives $2\cos\alpha$ for $e_-$, $2i\sin\frac{\alpha-\alpha'}2$ for $h$ and $2i\sin\frac{\alpha+\alpha'}2$ for $\sigma_xh$. Hence

$$r=\frac{i\cos\beta\sin\frac{\alpha-\alpha'}2-\sin\beta\sin\frac{\alpha+\alpha'}2}{X}.$$

To get the Andreev probability $A=|r_A|^2$, use $\cos^2(z/2)=(1+\cos z)/2$ in $|X|^2$:

$$|X|^2=\tfrac12\left[1+\cos\alpha\cos\alpha'-\cos2\beta\,\sin\alpha\sin\alpha'\right],$$

$$A=\frac{2\cos\alpha\cos\alpha'}{1+\cos\alpha\cos\alpha'-\cos2\beta\,\sin\alpha\sin\alpha'},\qquad \cos2\beta=\frac{2\varepsilon^2}{\Delta^2}-1. \tag{7}$$

**Flux check.** At fixed $\varepsilon$ and $q$, the current $\psi_e^\dagger\sigma_x\psi_e-\psi_h^\dagger\sigma_x\psi_h$ does not depend on $x$. It vanishes deep in S, where the waves have decayed, so it vanishes everywhere. In N this reads $1-|r|^2-|r_A|^2=0$.

For $|\alpha|>\alpha_c$ the ratio $b/a$ of the evanescent hole is imaginary, so $\langle\sigma_x\rangle=0$ and the hole carries no current. Then $|r|=1$, and the Andreev probability is $A=0$.

## 5. From probability to conductance

Take zero temperature, a bias $V>0$ on N with $eV=\varepsilon<\Delta$ ($e>0$), and reflection amplitudes that do not depend on $V$. The Blonder–Tinkham–Klapwijk formula assigns each transverse mode the differential conductance

$$\frac{e^2}{h}\left(1-|r|^2+|r_A|^2\right)=\frac{2e^2}{h}A .$$

For an interface of width $W$ the modes are spaced by $2\pi/W$ in $q$. With $q=k\sin\alpha$ and $k=(E_F+\varepsilon)/\hbar v$, a sum over modes becomes $\frac{Wk}{2\pi}\int\cos\alpha\,d\alpha$. If every mode were transmitted with probability 1 into a normal contact, the conductance would be the ballistic value

$$G_0=\frac{e^2}{h}\,\frac{W(E_F+eV)}{\pi\hbar v}. \tag{8}$$

Since $A$ is even in $\alpha$, the ratio $g=(dI/dV)/G_0$ is

$$g=2\int_0^{\alpha_c}A\,\cos\alpha\,d\alpha. \tag{9}$$

**Predict:** which substitution turns the limit $\alpha_c$ into $\pi/2$?

Use $\theta=|\alpha'|$. With $\kappa=\sin\alpha_c$ and $\eta=\mathrm{sign}(E_F-\varepsilon)$, equation (2) says $\sin\alpha=\kappa\sin\theta$, so $\cos\alpha\,d\alpha=\kappa\cos\theta\,d\theta$ and $\sin\alpha\sin\alpha'=\eta\kappa\sin^2\theta$. Therefore

$$g=4\kappa\int_0^{\pi/2}\frac{C\cos^2\theta}{1+C\cos\theta-\eta\kappa\cos2\beta\,\sin^2\theta}\,d\theta,\qquad C=\sqrt{1-\kappa^2\sin^2\theta}. \tag{10}$$

## 6. The two limits

Set $y=\varepsilon/\Delta$, so $\cos2\beta=2y^2-1$. Because $0\le A\le1$, limits may be taken under the integral (9).

**Retro limit, $E_F/\Delta\to\infty$.** Here $\alpha'=\alpha$ and $\alpha_c=\pi/2$. The denominator of (7) becomes $2-2y^2\sin^2\alpha$, so

$$A=\frac{\cos^2\alpha}{1-y^2\sin^2\alpha}.$$

With $t=\sin\alpha$,

$$g=F(y)=2\int_0^1\frac{1-t^2}{1-y^2t^2}\,dt=\frac{2}{y^2}-\frac{2(1-y^2)}{y^3}\,\mathrm{artanh}\,y. \tag{11}$$

The closed form follows from splitting the integrand into $\frac1{y^2}-\frac{1-y^2}{y^2}\,\frac{1}{1-y^2t^2}$. For $0<t<1$ the integrand grows with $y$, so $F$ rises. At $y\to0$ it is $2\int_0^1(1-t^2)\,dt=4/3$. At $y\to1$ the integrand tends to 1, and $F\to2$.

**Predict:** in the specular limit, does the ratio rise or fall with bias?

**Specular limit, $E_F/\varepsilon\to0$ at fixed $y$.** Here $\alpha'=-\alpha$ and again $\alpha_c=\pi/2$. The product $\sin\alpha\sin\alpha'$ changes sign, and the denominator of (7) becomes $2-2(1-y^2)\sin^2\alpha$. This is the retro result with $y^2$ replaced by $1-y^2$:

$$g=F\!\left(\sqrt{1-y^2}\right). \tag{12}$$

The ratio now falls, from 2 at $y\to0$ to $4/3$ at $y\to1$.

**Order of limits.** The value 2 at the low end of (12) requires $E_F\to0$ before $\varepsilon\to0$. If $E_F$ is kept finite and $\varepsilon\to0$, then $\alpha'\to\alpha$ and $g\to4/3$. Between the two regimes, at $\varepsilon\to E_F$, the critical angle closes. For $E_F<\Delta$, (10) gives

$$g\to4\kappa\int_0^{\pi/2}\frac{\cos^2\theta}{1+\cos\theta}\,d\theta=(8-2\pi)\,\kappa\to0 .$$

So for $0<E_F<\Delta$ the conductance ratio has a zero at $eV=E_F$, which separates retro-reflection from specular reflection.

## 7. Numerical illustration: the model Bi2Se3 surface with a Nb overlayer

Take an assumed induced pair potential $\Delta=$ 1 meV, an assumed Fermi energy $E_F=$ 0.2 meV in the bare half and an assumed velocity $v=$ 5 × 10⁵ m/s. The results below belong to this model.

**Predict:** the bias is set first to 0.1 mV and then to 0.7 mV. Which one gives specular reflection?

The first gives $eV<E_F$, hence retro-reflection. The second gives $eV>E_F$, hence specular reflection. For an electron incident at $\alpha=$ 15°, equations (3), (2), (7), (10) and (8) give in turn:

| Quantity | $V=$ 0.1 mV | $V=$ 0.7 mV |
|---|---|---|
| Critical angle $\alpha_c$ (degrees) | 19.5 | 33.7 |
| Hole angle $\alpha'$ (degrees) | 50.9 | −27.8 |
| Andreev probability $A$ at this incidence | 0.674 | 0.923 |
| Ratio $g$ | 0.539 | 0.928 |
| Ballistic value $G_0/W$ (S/m) | 11.2 | 33.7 |
| $(dI/dV)/W$ (S/m) | 6.05 | 31.3 |

The sign change of $\alpha'$ is the change from retro to specular reflection: at the higher bias the hole moves away from the interface with the same sense of motion along it as the incident electron. The wider critical angle at the higher bias is accompanied by the larger ratio $g$. At 0.7 mV the model interface has a differential conductance of 31.3 S per metre of width.